# Debugging a numerical check: Nuclear-charge derivatives of Hartree-Fock energies in fixed and scaled bases

```python
"""
Result under test, for closed-shell Hartree-Fock atoms (hartree atomic units):
  dE/dZ = -<sum 1/r> + sum_p (dE/dzeta_p)(dzeta_p/dZ)
The last term is zero for a fixed basis, for a converged numerical solution,
and for an optimised common scale. For exponents proportional to Z it equals
(2<T>+<V>)/Z.
Z: nuclear charge; zeta_p: Slater exponents; T: kinetic energy;
V: nuclear attraction plus electron repulsion; W: electron repulsion;
R: expectation value of sum 1/r. All orbitals are s orbitals.
Slopes called 'difference' come from separately converged energies.
"""
from math import factorial
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import roots_jacobi, eval_legendre
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def solve_hf(Z, S, T, U, repulsion, nocc):
    """Self-consistent field with DIIS; repulsion(D) is the two-electron matrix."""
    h = T - Z * U
    X = np.linalg.inv(np.linalg.cholesky(S)).T
    C = eigh(h, S)[1][:, :nocc]
    focks, errors = [], []
    for _ in range(200):
        D = 2 * C @ C.T
        G = repulsion(D)
        F = h + G
        err = X.T @ (F @ D @ S - S @ D @ F) @ X
        if np.max(np.abs(err)) < 1e-8:
            break
        focks = (focks + [F])[-6:]
        errors = (errors + [err])[-6:]
        m = len(focks)
        B = np.array([[np.sum(a * b) for b in errors] for a in errors])
        A = -np.ones((m + 1, m + 1))
        A[:m, :m] = B / np.max(np.diag(B))
        A[m, m] = 0
        rhs = np.zeros(m + 1)
        rhs[m] = -1
        weights = np.linalg.lstsq(A, rhs, rcond=None)[0][:m]
        mixed = sum(w * f for w, f in zip(weights, focks))
        C = eigh(mixed, S)[1][:, :nocc]
    else:
        raise RuntimeError("self-consistency not reached")
    kin, inv_r = np.sum(D * T), np.sum(D * U)
    rep = 0.5 * np.sum(D * G)
    return SimpleNamespace(E=kin - Z * inv_r + rep, T=kin, R=inv_r, W=rep,
                           virial=2 * kin - Z * inv_r + rep,
                           C=C, D=D, eps=C.T @ F @ C)


def outer_inner(a, alpha, b, beta):
    """Integral of r1^(a-1) e^(-alpha r1) r2^b e^(-beta r2) over r1 > r2."""
    return sum(factorial(a - 1) / (factorial(k) * alpha ** (a - k))
               * factorial(b + k) / (alpha + beta) ** (b + k + 1)
               for k in range(a))


def slater_integrals(funcs):
    """Radial functions r^n exp(-zeta r), with measure dr, unnormalised."""
    m = len(funcs)
    S, T, U = np.zeros((3, m, m))
    I = np.zeros((m, m, m, m))

    def moment(k, z):
        return factorial(k) / z ** (k + 1)

    pairs = []
    for i, (n, a) in enumerate(funcs):
        for j, (k, b) in enumerate(funcs):
            z = a + b
            S[i, j] = moment(n + k, z)
            U[i, j] = moment(n + k - 1, z)
            T[i, j] = 0.5 * (n * k * moment(n + k - 2, z)
                             - (n * b + k * a) * moment(n + k - 1, z)
                             + a * b * moment(n + k, z))
            if i <= j:
                pairs.append((i, j, n + k, z))
    for x, (i, j, p, a) in enumerate(pairs):
        for k, l, q, b in pairs[:x + 1]:
            value = outer_inner(p, a, q, b) + outer_inner(q, b, p, a)
            for s, t in ((i, j), (j, i)):
                for u, v in ((k, l), (l, k)):
                    I[s, t, u, v] = I[u, v, s, t] = value
    return S, T, U, I


def slater_hf(Z, funcs, nocc=2):
    S, T, U, I = slater_integrals(funcs)

    def repulsion(D):
        return (np.einsum("pqrs,rs->pq", I, D)
                - 0.5 * np.einsum("prqs,rs->pq", I, D))
    return solve_hf(Z, S, T, U, repulsion, nocc)


def exponent_gradient(Z, funcs):
    """Analytic dE/dzeta_p; d(chi)/d(zeta) = -r chi raises n by one."""
    m = len(funcs)
    sol = slater_hf(Z, funcs)
    S, T, U, I = slater_integrals(funcs + [(n + 1, z) for n, z in funcs])
    F = (T - Z * U + np.einsum("pqrs,rs->pq", I[:, :, :m, :m], sol.D)
         - 0.5 * np.einsum("prqs,rs->pq", I[:, :m, :, :m], sol.D))
    energy_density = 2 * sol.C @ sol.eps @ sol.C.T
    return -2 * np.sum(sol.D * F[m:, :m] - energy_density * S[m:, :m], axis=1)


def grid_hf(Z, M, box, nocc=2):
    """Radial HF on Gauss-Lobatto points, with the Poisson equation for 1/r12."""
    x = np.concatenate(([-1.0], np.sort(roots_jacobi(M - 1, 1, 1)[0]), [1.0]))
    P = eval_legendre(M, x)
    w = 2 / (M * (M + 1) * P ** 2) * box / 2
    gap = x[:, None] - x[None, :] + np.eye(M + 1)
    deriv = P[:, None] / P[None, :] / gap
    np.fill_diagonal(deriv, 0)
    deriv[0, 0], deriv[M, M] = -M * (M + 1) / 4, M * (M + 1) / 4
    deriv *= 2 / box
    K = (deriv.T * w) @ deriv / np.sqrt(np.outer(w, w))
    K = K[1:-1, 1:-1]
    r, w = box * (1 + x[1:-1]) / 2, w[1:-1]
    kernel = np.linalg.inv(K) / np.outer(r * np.sqrt(w), r * np.sqrt(w)) + 1 / box
    kernel = (kernel + kernel.T) / 2

    def repulsion(D):
        return np.diag(kernel @ np.diag(D)) - 0.5 * kernel * D
    return solve_hf(Z, np.eye(M - 1), K / 2, np.diag(1 / r), repulsion, nocc)


def slope(f, x, h=0.02):
    return (f(x - 2 * h) - 8 * f(x - h) + 8 * f(x + h) - f(x + 2 * h)) / (12 * h)


def scaled(funcs, factor):
    return [(n, z * factor) for n, z in funcs]


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


# Two electrons in one Slater function: closed forms against the HF code.
ZHE = 2.0
he = slater_hf(ZHE, [(1, ZHE)], 1)
he_slope = slope(lambda Z: slater_hf(Z, [(1, Z)], 1).E, ZHE)
assert abs(he.E - (-ZHE ** 2 + 5 * ZHE / 8)) < 1e-10
assert abs(he_slope + he.R - 5 / 8) < 1e-8


def he_best(Z):
    return minimize_scalar(lambda z: slater_hf(Z, [(1, z)], 1).E,
                           bounds=(1, 3), method="bounded",
                           options={"xatol": 1e-10})


he_opt = he_best(ZHE)
he_opt_R = slater_hf(ZHE, [(1, he_opt.x)], 1).R
he_opt_slope = slope(lambda Z: he_best(Z).fun, ZHE)
assert abs(he_opt.x - (ZHE - 5 / 16)) < 1e-6
assert abs(he_opt_slope + he_opt_R) < 1e-5
print("HELIUM, one 1s Slater function, Z = 2")
show("zeta=Z: energy", he.E)
show("zeta=Z: -<sum 1/r>", -he.R)
show("zeta=Z: dE/dZ by difference", he_slope)
show("zeta=Z: extra term", he_slope + he.R)
show("optimised zeta", he_opt.x, "1/bohr")
show("optimised: energy", he_opt.fun)
show("optimised: -<sum 1/r>", -he_opt_R)
show("optimised: dE/dZ by difference", he_opt_slope)

# Beryllium in three functions: the same orbitals, two different energy curves.
Z0 = 4.0
basis = [(1, 4.0), (2, 2.0), (2, 1.2)]
be = slater_hf(Z0, basis)
fixed_slope = slope(lambda Z: slater_hf(Z, basis).E, Z0)
scaled_slope = slope(lambda Z: slater_hf(Z, scaled(basis, Z / Z0)).E, Z0)
extra = scaled_slope + be.R
assert abs(fixed_slope + be.R) < 1e-7
assert abs(extra - be.virial / Z0) < 1e-7
assert abs(extra) > 1e-3
print("BERYLLIUM, three Slater functions, Z = 4")
for n, z in basis:
    show(f"exponent of {n}s function", z, "1/bohr", 2)
show("energy", be.E)
show("kinetic energy T", be.T)
show("potential energy V", be.E - be.T)
show("2T+V", be.virial)
show("-<sum 1/r>", -be.R)
show("fixed basis: dE/dZ by difference", fixed_slope)
show("scaled basis: dE/dZ by difference", scaled_slope)
show("scaled basis: extra term by difference", extra)
show("scaled basis: (2T+V)/Z", be.virial / Z0)
show("scaled basis: extra term", extra * HARTREE_EV, "eV", 4)

# Individual exponent derivatives and a path with unequal relative changes.
grad = exponent_gradient(Z0, basis)
for p in range(len(basis)):
    def moved(z, p=p):
        trial = list(basis)
        trial[p] = (basis[p][0], z)
        return slater_hf(Z0, trial).E
    assert abs(slope(moved, basis[p][1], 0.01) - grad[p]) < 1e-6
    show(f"dE/dzeta, function {p + 1}", grad[p], "hartree bohr")
exponents = np.array([z for n, z in basis])
assert abs(grad @ exponents - be.virial) < 1e-7
rates = np.array([1.0, 0.5, 0.5])
path_slope = slope(lambda Z: slater_hf(
    Z, [(n, z + c * (Z - Z0)) for (n, z), c in zip(basis, rates)]).E, Z0)
assert abs(path_slope + be.R - grad @ rates) < 1e-6
print("path rates dzeta/dZ (1/bohr):", *rates)
show("path: dE/dZ by difference", path_slope)
show("path: extra term, analytic", grad @ rates)

# A derivative function lying inside the basis must give no extra term.
inside = [(1, 4.0), (2, 4.0), (2, 1.2)]
inside_slope = slope(lambda z: slater_hf(Z0, [(1, z)] + inside[1:]).E, 4.0, 0.01)
assert abs(inside_slope) < 1e-6
assert abs(exponent_gradient(Z0, inside)[0]) < 1e-6
print(f"derivative inside span: dE/dzeta = {inside_slope:.1e} hartree bohr")


# One common scale optimised, exponent ratios left unoptimised.
def best_scale(Z):
    return minimize_scalar(lambda s: slater_hf(Z, scaled(basis, s)).E,
                           bounds=(0.7, 1.2), method="bounded",
                           options={"xatol": 1e-10})


opt = best_scale(Z0)
be_opt = slater_hf(Z0, scaled(basis, opt.x))
opt_slope = slope(lambda Z: best_scale(Z).fun, Z0)
opt_grad = exponent_gradient(Z0, scaled(basis, opt.x))
assert abs(be_opt.virial) < 1e-5
assert abs(opt_slope + be_opt.R) < 1e-5
assert np.max(np.abs(opt_grad)) > 1e-4
show("optimum common scale factor", opt.x, "(no unit)")
show("optimum scale: energy", be_opt.E)
show("optimum scale: -<sum 1/r>", -be_opt.R)
show("optimum scale: dE/dZ by difference", opt_slope)
show("optimum scale: largest |dE/dzeta|", np.max(np.abs(opt_grad)), "hartree bohr")

# Bare-nucleus exponents: the extra term is the repulsion divided by Z.
hydrogenic = [(1, 4.0), (2, 2.0)]
hyd = slater_hf(Z0, hydrogenic)
hyd_slope = slope(lambda Z: slater_hf(Z, scaled(hydrogenic, Z / Z0)).E, Z0)
assert abs(hyd.R - Z0 * (2 / 1 + 2 / 4)) < 1e-9
assert abs(hyd_slope + hyd.R - hyd.W / Z0) < 1e-7
print("BERYLLIUM, other representations, Z = 4")
show("hydrogenic: energy", hyd.E)
show("hydrogenic: electron repulsion W", hyd.W)
show("hydrogenic: -<sum 1/r>", -hyd.R)
show("hydrogenic: dE/dZ by difference", hyd_slope)
show("hydrogenic: extra term", hyd_slope + hyd.R)

# A larger basis approaches the numerical solution and loses the extra term.
large = [(1, 0.7 * 1.6 ** k) for k in range(6)]
big = slater_hf(Z0, large)
big_slope = slope(lambda Z: slater_hf(Z, scaled(large, Z / Z0)).E, Z0)
assert abs(big_slope + big.R - big.virial / Z0) < 1e-6
assert abs(big.virial) < abs(be.virial) < abs(hyd.virial)
show("six 1s functions: energy", big.E)
show("six 1s functions, scaled: extra term", big_slope + big.R, digits=7)

# Numerical HF: fixed grid, grid moving with Z, and a coarse moving grid.
BOX, FINE, COARSE = 30.0, 80, 24
num = grid_hf(Z0, FINE, BOX)
num_fixed = slope(lambda Z: grid_hf(Z, FINE, BOX).E, Z0)
num_moving = slope(lambda Z: grid_hf(Z, FINE, BOX * Z0 / Z).E, Z0)
assert abs(num.E - grid_hf(Z0, FINE + 16, BOX).E) < 1e-7
assert 0 < big.E - num.E < 5e-3
assert abs(num_fixed + num.R) < 1e-6
assert abs(num_moving + num.R) < 1e-6
coarse = grid_hf(Z0, COARSE, BOX)
coarse_slope = slope(lambda Z: grid_hf(Z, COARSE, BOX * Z0 / Z).E, Z0)
assert abs(coarse_slope + coarse.R - coarse.virial / Z0) < 1e-6
assert abs(coarse.virial / Z0) > 1e-5
print(f"grid: box {BOX:.0f} bohr; interior points {FINE - 1} fine, {COARSE - 1} coarse")
show("fine grid: energy", num.E)
show("fine grid: -<sum 1/r>", -num.R)
show("fine fixed grid: dE/dZ by difference", num_fixed)
show("fine moving grid: dE/dZ by difference", num_moving)
show("coarse moving grid: extra term", coarse_slope + coarse.R)

print("done: every assertion held")
```

Output of this version:

```
HELIUM, one 1s Slater function, Z = 2
zeta=Z: energy: -2.750000 hartree
zeta=Z: -<sum 1/r>: -4.000000 hartree
zeta=Z: dE/dZ by difference: -3.375000 hartree
zeta=Z: extra term: 0.625000 hartree
optimised zeta: 1.687500 1/bohr
optimised: energy: -2.847656 hartree
optimised: -<sum 1/r>: -3.375000 hartree
optimised: dE/dZ by difference: -3.375000 hartree
BERYLLIUM, three Slater functions, Z = 4
exponent of 1s function: 4.00 1/bohr
exponent of 2s function: 2.00 1/bohr
exponent of 2s function: 1.20 1/bohr
energy: -14.541256 hartree
kinetic energy T: 15.136250 hartree
potential energy V: -29.677506 hartree
2T+V: 0.594994 hartree
-<sum 1/r>: -8.587575 hartree
fixed basis: dE/dZ by difference: -8.587575 hartree
scaled basis: dE/dZ by difference: -8.438826 hartree
scaled basis: extra term by difference: 0.148749 hartree
scaled basis: (2T+V)/Z: 0.148749 hartree
scaled basis: extra term: 4.0477 eV
dE/dzeta, function 1: 0.128117 hartree bohr
dE/dzeta, function 2: -0.015043 hartree bohr
dE/dzeta, function 3: 0.093843 hartree bohr
path rates dzeta/dZ (1/bohr): 1.0 0.5 0.5
path: dE/dZ by difference: -8.420058 hartree
path: extra term, analytic: 0.167517 hartree
derivative inside span: dE/dzeta = 7.7e-10 hartree bohr
optimum common scale factor: 0.941115 (no unit)
optimum scale: energy: -14.559863 hartree
optimum scale: -<sum 1/r>: -8.428600 hartree
optimum scale: dE/dZ by difference: -8.428600 hartree
optimum scale: largest |dE/dzeta|: 0.070510 hartree bohr
Traceback (most recent call last):
  File "check.py", line 250, in <module>
    assert abs(hyd.R - Z0 * (2 / 1 + 2 / 4)) < 1e-9
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the physics of the bare-nucleus beryllium case: the hydrogen-like 2s orbital is proportional to (1 - Zr/2)exp(-Zr/2), which does not lie in the span of the two Slater functions exp(-Zr) and r exp(-Zr/2) used there. The program now builds the true 1s and 2s orbitals by a fixed contraction of three Slater functions, so that the two occupied orbitals are exactly the bare-nucleus ones. The failed assertion and its tolerance are unchanged, and a check of the one-electron energy is added. No other case is altered.

Repair:

```diff
@@ -91,6 +91,11 @@
 
 
-def slater_hf(Z, funcs, nocc=2):
+def slater_hf(Z, funcs, nocc=2, contraction=None):
+    """Columns of contraction, if given, combine the functions into fewer."""
     S, T, U, I = slater_integrals(funcs)
+    if contraction is not None:
+        c = contraction
+        S, T, U = (c.T @ A @ c for A in (S, T, U))
+        I = np.einsum("pqrs,pa,qb,rc,sd->abcd", I, c, c, c, c)
 
     def repulsion(D):
@@ -105,8 +110,9 @@
     sol = slater_hf(Z, funcs)
     S, T, U, I = slater_integrals(funcs + [(n + 1, z) for n, z in funcs])
-    F = (T - Z * U + np.einsum("pqrs,rs->pq", I[:, :, :m, :m], sol.D)
-         - 0.5 * np.einsum("prqs,rs->pq", I[:, :m, :, :m], sol.D))
+    F = (T - Z * U)[:, :m] + (
+        np.einsum("pqrs,rs->pq", I[:, :m, :m, :m], sol.D)
+        - 0.5 * np.einsum("prqs,rs->pq", I[:, :m, :m, :m], sol.D))
     energy_density = 2 * sol.C @ sol.eps @ sol.C.T
-    return -2 * np.sum(sol.D * F[m:, :m] - energy_density * S[m:, :m], axis=1)
+    return -2 * np.sum(sol.D * F[m:] - energy_density * S[m:, :m], axis=1)
 
 
@@ -244,16 +250,23 @@
 show("optimum scale: largest |dE/dzeta|", np.max(np.abs(opt_grad)), "hartree bohr")
 
-# Bare-nucleus exponents: the extra term is the repulsion divided by Z.
-hydrogenic = [(1, 4.0), (2, 2.0)]
-hyd = slater_hf(Z0, hydrogenic)
-hyd_slope = slope(lambda Z: slater_hf(Z, scaled(hydrogenic, Z / Z0)).E, Z0)
+
+# Bare-nucleus 1s and 2s orbitals: the extra term is the repulsion over Z.
+def hydrogenic_hf(Z):
+    """Orbitals exp(-Zr) and (1 - Zr/2) exp(-Zr/2), both doubly occupied."""
+    combine = np.array([[1.0, 0.0], [0.0, 1.0], [0.0, -Z / 2]])
+    return slater_hf(Z, [(1, Z), (1, Z / 2), (2, Z / 2)], 2, combine)
+
+
+hyd = hydrogenic_hf(Z0)
+hyd_slope = slope(lambda Z: hydrogenic_hf(Z).E, Z0)
 assert abs(hyd.R - Z0 * (2 / 1 + 2 / 4)) < 1e-9
+assert abs(hyd.T - Z0 * hyd.R + Z0 ** 2 * (1 + 1 / 4)) < 1e-9
 assert abs(hyd_slope + hyd.R - hyd.W / Z0) < 1e-7
 print("BERYLLIUM, other representations, Z = 4")
-show("hydrogenic: energy", hyd.E)
-show("hydrogenic: electron repulsion W", hyd.W)
-show("hydrogenic: -<sum 1/r>", -hyd.R)
-show("hydrogenic: dE/dZ by difference", hyd_slope)
-show("hydrogenic: extra term", hyd_slope + hyd.R)
+show("bare-nucleus orbitals: energy", hyd.E)
+show("bare-nucleus orbitals: electron repulsion W", hyd.W)
+show("bare-nucleus orbitals: -<sum 1/r>", -hyd.R)
+show("bare-nucleus orbitals: dE/dZ by difference", hyd_slope)
+show("bare-nucleus orbitals: extra term", hyd_slope + hyd.R)
 
 # A larger basis approaches the numerical solution and loses the extra term.
```

Output now:

```
HELIUM, one 1s Slater function, Z = 2
zeta=Z: energy: -2.750000 hartree
zeta=Z: -<sum 1/r>: -4.000000 hartree
zeta=Z: dE/dZ by difference: -3.375000 hartree
zeta=Z: extra term: 0.625000 hartree
optimised zeta: 1.687500 1/bohr
optimised: energy: -2.847656 hartree
optimised: -<sum 1/r>: -3.375000 hartree
optimised: dE/dZ by difference: -3.375000 hartree
BERYLLIUM, three Slater functions, Z = 4
exponent of 1s function: 4.00 1/bohr
exponent of 2s function: 2.00 1/bohr
exponent of 2s function: 1.20 1/bohr
energy: -14.541256 hartree
kinetic energy T: 15.136250 hartree
potential energy V: -29.677506 hartree
2T+V: 0.594994 hartree
-<sum 1/r>: -8.587575 hartree
fixed basis: dE/dZ by difference: -8.587575 hartree
scaled basis: dE/dZ by difference: -8.438826 hartree
scaled basis: extra term by difference: 0.148749 hartree
scaled basis: (2T+V)/Z: 0.148749 hartree
scaled basis: extra term: 4.0477 eV
dE/dzeta, function 1: 0.128117 hartree bohr
dE/dzeta, function 2: -0.015043 hartree bohr
dE/dzeta, function 3: 0.093843 hartree bohr
path rates dzeta/dZ (1/bohr): 1.0 0.5 0.5
path: dE/dZ by difference: -8.420058 hartree
path: extra term, analytic: 0.167517 hartree
derivative inside span: dE/dzeta = 7.7e-10 hartree bohr
optimum common scale factor: 0.941115 (no unit)
optimum scale: energy: -14.559863 hartree
optimum scale: -<sum 1/r>: -8.428600 hartree
optimum scale: dE/dZ by difference: -8.428600 hartree
optimum scale: largest |dE/dzeta|: 0.070510 hartree bohr
BERYLLIUM, other representations, Z = 4
bare-nucleus orbitals: energy: -13.715996 hartree
bare-nucleus orbitals: electron repulsion W: 6.284004 hartree
bare-nucleus orbitals: -<sum 1/r>: -10.000000 hartree
bare-nucleus orbitals: dE/dZ by difference: -8.428999 hartree
bare-nucleus orbitals: extra term: 1.571001 hartree
six 1s functions: energy: -14.572876 hartree
six 1s functions, scaled: extra term: -0.0005113 hartree
grid: box 30 bohr; interior points 79 fine, 23 coarse
fine grid: energy: -14.573023 hartree
fine grid: -<sum 1/r>: -8.408798 hartree
fine fixed grid: dE/dZ by difference: -8.408798 hartree
fine moving grid: dE/dZ by difference: -8.408798 hartree
coarse moving grid: extra term: -0.259583 hartree
done: every assertion held
```
